# Noise amplification by a white-preserving colour matrix: limits and scaling

## 1. Premises

A sensor views a uniform patch through three colour filters, with one pixel behind each. The three readings form a column $\mathbf x$, and a constant real matrix $M$ turns them into the output $\mathbf y=M\mathbf x$. The results below rest on three premises.

1. A grey patch gives the same mean signal in all three channels. The matrix preserves white: $M\mathbf u=\mathbf u$ for $\mathbf u=(1,1,1)^T$, so each row sums to one.
2. The fluctuations $\delta x_j$ of the channels are independent and have the same variance $\sigma^2$.
3. Where the light level enters, the patch is grey. Each reading is then a Poisson count of mean $N$ electrons plus independent read noise of zero mean and standard deviation $r$ electrons, so $\sigma^2=N+r^2$.

The worked setting is a model of a phone sensor with broad dye filters and the matrix

$$M=\begin{pmatrix}1+2c&-c&-c\\-c&1+2c&-c\\-c&-c&1+2c\end{pmatrix},$$

with $c$ = 0.4 and an assumed read noise of $r$ = 2 electrons. All numbers belong to this model. At each prompt, write down your answer before reading on.

## 2. What dimensions decide

> **Predict.** A readout converts electrons to volts with a factor $k$. Can the ratio of output variance to input variance depend on $k$?

It cannot. The quantities $\mathbf x$, $\mathbf y$ and $\sigma$ all scale with $k$, while the entries of $M$ are pure numbers. Both variances scale with $k^2$, and their ratio is unchanged.

To find the ratio, square $\delta y_i=\sum_j M_{ij}\,\delta x_j$ and average. Independence removes the cross terms, which leaves

$$\operatorname{Var}y_i=G_i\,\sigma^2,\qquad G_i=\sum_j M_{ij}^2 .$$

We call $G_i$ the variance gain. The standard deviation is multiplied by $A_i=\sqrt{G_i}$.

The light level supplies a second dimensionless group. In volts the mean signal is $U=kN$ and the variance is $kU+(kr)^2$. The ratio of these two terms is $N/r^2$, again free of $k$. The matrix thus acts through $G_i$, and the balance of shot noise and read noise through $N/r^2$.

## 3. The lower bound

> **Predict.** Three numbers sum to one. How small can the sum of their squares be?

Write each entry as $1/3$ plus a deviation. The deviations sum to zero, so the term linear in them drops out:

$$G_i=\frac13+\sum_j\left(M_{ij}-\frac13\right)^2\ \ge\ \frac13 .$$

Equality requires the row $(1/3,1/3,1/3)$, the plain average. If all three rows reach the bound, the three outputs coincide and the colour information is lost.

A row without negative entries has $0\le M_{ij}\le1$, hence $M_{ij}^2\le M_{ij}$ and $G_i\le1$. A white-preserving row that amplifies noise must therefore contain a negative entry.

For the matrix of the setting, all rows have the same gain:

$$G=(1+2c)^2+2c^2=1+4c+6c^2 .$$

Its minimum, $1/3$, lies at $c=-1/3$. At $c$ = 0.4, the variance gain is $G$ = 3.56 and the standard deviation grows by $A$ = 1.89.

## 4. Where the added noise goes

> **Predict.** Each output is noisier than its input when $c>0$. Is the average of the three outputs noisier than the average of the three inputs?

Let $P=\mathbf u\mathbf u^T/3$ project onto the grey direction, and let $Q=I-P$ project onto the plane of colour differences, with $I$ the identity. These symmetric matrices obey $P^2=P$, $Q^2=Q$ and $PQ=0$. Comparing entries gives

$$M=P+sQ,\qquad s=1+3c .$$

The matrix leaves the grey direction unchanged and stretches colour differences by $s$. The output covariance is

$$\sigma^2MM^T=\sigma^2\,(P+s^2Q).$$

The diagonal entries of $P$ and $Q$ are $1/3$ and $2/3$, so

$$G=\frac13+\frac23s^2 .$$

The average of the outputs equals the average of the inputs and keeps the variance $\sigma^2/3$ for every $c$. A difference such as $y_1-y_2=s(x_1-x_2)$ has variance $2s^2\sigma^2$. In the setting $s$ = 2.20, so the variance of a colour difference grows by 4.84, and the colour part carries 90.6 % of each output's variance.

The off-diagonal covariance is $\sigma^2(1-s^2)/3$. Two outputs therefore have the correlation coefficient

$$\rho=\frac{1-s^2}{1+2s^2}=-\frac{2c+3c^2}{1+4c+6c^2}.$$

For small $c$, division gives $\rho=-2c+5c^2+O(c^3)$. For large $s$, it gives $\rho=-1/2+3/(4s^2)+O(s^{-4})$. The setting has $\rho$ = −0.360.

## 5. Weak and strong correction

> **Predict.** For small $c$, does the standard deviation start to grow as $c$ or as $c^2$? Which entries of the row decide?

It grows as $c$, because the diagonal entry contributes $4c$ to $G$, whereas the two negative entries contribute $2c^2$. Insert $z=4c+6c^2$ into $\sqrt{1+z}=1+z/2-z^2/8+z^3/16+\dots$ and collect powers:

$$A=1+2c+c^2-2c^3+O(c^4).$$

For large $c$, complete the square, $G=6\,[(c+1/3)^2+1/18]$, and expand the root:

$$A=\sqrt6\left[c+\frac13+\frac1{36c}+O(c^{-2})\right].$$

The slope of $A$ thus passes from $2$ at $c=0$ to $\sqrt6$ at large $c$.

The crossovers follow from comparing the three terms of $G$. The constant is the largest for $0\le c<1/4$, the linear term for $1/4<c<2/3$, and the quadratic term for $c>2/3$. The two outer asymptotes, $1$ and $6c^2$, meet at

$$c_\times=\frac1{\sqrt6},$$

which is 0.408. In the setting the three terms are 1, 1.60 and 0.960, and the linear one is the largest.

> **Predict.** Which of the two series for $A$ converges in the setting? Is there a better expansion variable?

The square root has branch points where $G=0$, at $c=(-2\pm i\sqrt2)/6$. Both have modulus $c_\times$. A power series converges out to the nearest singularity, so the series in $c$ converges for $|c|<c_\times$ and the series in $1/c$ for $|c|>c_\times$. The setting has $c/c_\times$ = 0.980, just inside the first region.

In the variable $s$, the branch points lie at $s=\pm i/\sqrt2$. The expansion

$$A=\sqrt{\frac23}\;s\left[1+\frac1{4s^2}+O(s^{-4})\right]$$

therefore converges for $s>1/\sqrt2$, which includes every $c\ge0$. The table compares the truncations with the full value $A$ = 1.887.

| Truncation | Value | Relative error (%) |
|---|---|---|
| $1+2c$ | 1.800 | -4.60 |
| $1+2c+c^2$ | 1.960 | 3.88 |
| $\sqrt6\,(c+1/3)$ | 1.796 | -4.80 |
| $\sqrt6\,[c+1/3+1/(36c)]$ | 1.966 | 4.22 |
| $\sqrt{2/3}\,[s+1/(4s)]$ | 1.889 | 0.12 |

The expansion in $s$ has the smallest error of the five.

## 6. Dim and bright light

A grey patch keeps its mean $N$ under the matrix, so each output has the signal-to-noise ratio

$$S=\frac{N}{\sqrt{G\,(N+r^2)}} .$$

> **Predict.** Does the matrix move the crossover between read noise and shot noise?

It does not, because $G$ multiplies both terms. The crossover stays at $N=r^2$, here 4 electrons. Expanding the root on either side gives

$$S\simeq\frac{N}{r\sqrt G}\left(1-\frac{N}{2r^2}\right)\qquad(N\ll r^2),$$

$$S\simeq\sqrt{\frac NG}\left(1-\frac{r^2}{2N}\right)\qquad(N\gg r^2).$$

> **Predict.** By what factor must the exposure rise to restore the value of $S$ that the same sensor had without the matrix: $G$ or $\sqrt G$?

Fix a target $S$ and define $n=N/S^2$ and $q=r/S$. The condition becomes $n^2=G(n+q^2)$, with the positive root

$$n_G=\frac12\left(G+\sqrt{G^2+4Gq^2}\right).$$

For small $q$ this is $G+q^2+\dots$, and for large $q$ it is $q\sqrt G+G/2+\dots$. The exposure factor $F=n_G/n_1$, where $n_1$ is the root for $G=1$, has the limits

$$F\simeq G-(G-1)\,q^2\qquad(q\to0),$$

$$F\simeq\sqrt G\left(1+\frac{\sqrt G-1}{2q}\right)\qquad(q\to\infty).$$

The answer is $G$ under shot noise and $\sqrt G$ under read noise. These limits are also bounds. For $G>1$ and $q>0$, the ratio $F^2/G=(n_G+q^2)/(n_1+q^2)$ lies between $1$ and $F$, so $\sqrt G<F<G$.

The required signal crosses $N=r^2$ when $n=q^2$, that is, at $q=\sqrt{2G}$. This is $\sqrt2$ without the matrix and 2.67 with it.

With the assumed read noise, a target of $S$ = 10 has $q$ = 0.20, below both crossovers. The required signal rises from 104 to 360 electrons, a factor of 3.47. A target of $S$ = 1 has $q$ = 2.0, between the crossovers. The signal then rises from 2.56 to 5.95 electrons, a factor of 2.32.

## 7. Filter breadth

To connect $c$ with the filters, assume a spectrum divided into three bands. Each filter transmits its own band fully and each of the other two with transmission $t$, where $0\le t<1$. Under grey light, each fully transmitted band yields $N_0$ electrons on average.

The matrix $T$ that takes band signals to mean channel signals has $1$ on its diagonal and $t$ elsewhere:

$$T=bP+(1-t)\,Q,\qquad b=1+2t .$$

A grey patch then gives $N=bN_0$. The white-preserving matrix that undoes the mixing is $M=bT^{-1}=P+\dfrac{b}{1-t}\,Q$. Equating the coefficient of $Q$ with $1+3c$ gives

$$c=\frac{t}{1-t},\qquad G=\frac{1+2t+3t^2}{(1-t)^2}.$$

For narrow filters, $G=1+4t+10t^2+O(t^3)$. For broad filters, put $d=1-t$ to get $G=6/d^2-8/d+3$. The gain diverges as $d\to0$, where the three filters become identical and $T$ loses its inverse.

The crossover $c_\times$ corresponds to $t=1/(1+\sqrt6)$, which is 0.290. The setting corresponds to $t$ = 0.286 and $b$ = 1.57.

> **Predict.** Broad filters collect $b$ times as many electrons. Can this make up for the gain $G$?

Compare with a sensor that has $t=0$, the same $r$ and the same exposure. Let $W$ be the relative variance $1/S^2$ of a corrected output, divided by that of this reference sensor. With $\nu=N_0/r^2$,

$$W=\frac{G}{b^2}\,\frac{1+b\nu}{1+\nu}.$$

Its limits in dim and bright light are $W_0=G/b^2$ and $W_\infty=G/b$. Since $b-1=2t$, the leading corrections are

$$W\simeq W_0\,(1+2t\nu)\quad(\nu\ll1),\qquad W\simeq W_\infty\left(1-\frac{2t}{b\nu}\right)\quad(\nu\gg1).$$

For $t>0$, $W$ rises monotonically with $\nu$ and lies halfway between its limits at $\nu=1$. The lower limit satisfies

$$W_0-1=\frac{2t^2\,(3+2t-2t^2)}{(1+2t)^2(1-t)^2},$$

which is positive for $0<t<1$. In this model the extra light does not make up for the gain at any exposure.

The two limits scale differently for small $t$:

$$W_0=1+6t^2+O(t^3),\qquad W_\infty=1+2t+6t^2+O(t^3).$$

Under read noise, the factor $b^2=1+4t+\dots$ cancels the first-order term of $G$. Under shot noise, the factor $b$ cancels half of it. The setting has $W_0$ = 1.44 and $W_\infty$ = 2.27.

For the average of the three outputs, the factor $G$ is absent. Its relative variance is lower than that of the reference sensor, by a factor running from $1/b^2$ = 0.405 in dim light to $1/b$ = 0.636 in bright light.

## 8. Averaging the colour part

Let $m$ independent pixel triplets view the same uniform patch, and let $\bar{\mathbf x}$ be their average. For one of these triplets, take the grey part from its own reading and the colour part from the average:

$$\mathbf y=P\mathbf x+sQ\bar{\mathbf x}.$$

The mean output is the same as before.

> **Predict.** How many triplets bring the variance gain back to one?

The average has covariance $\sigma^2I/m$, and its cross-covariance with $\mathbf x$ is also $\sigma^2I/m$. The cross terms in the output covariance contain $PQ=0$ and vanish. Hence

$$G_m=\frac13+\frac{2s^2}{3m}.$$

The colour term is the larger for $m<2s^2$ and falls as $1/m$. Beyond this crossover, at 9.68 in the setting, the gain approaches the grey contribution $1/3$.

Unit gain requires $m\ge s^2=(1+3c)^2$, a number that grows as $9c^2$ under strong correction. For $c$ = 0.4, the smallest sufficient whole number is $m$ = 5, which gives $G_m$ = 0.979.